\section*{Penrose's colouring count for planar cubic graphs and its nonplanar failure}

\section{Three spins coupled to zero}

Three particles of spin 1 can be coupled to total angular momentum zero in one way. Two spins 1 combine to total spin 1 once, and that spin combines with the third to zero once. In the Cartesian basis $|1\rangle,|2\rangle,|3\rangle$ of each spin, whose states rotate like the components of a vector, the normalised state has amplitudes $\varepsilon_{abc}/\sqrt6$, up to a phase. It is invariant because a rotation $R$ multiplies $\varepsilon_{abc}$ by $\det R=1$, and the factor $1/\sqrt6$ normalises its six entries $\pm1$.

Recoupling coefficients are built by joining several such states. Each spin line runs from one vertex to another, and the state on every line is summed over. When no line is left open, the result is a rotation-invariant number attached to a graph with three lines at each vertex. If the factors $1/\sqrt6$ are removed, this number is an integer up to a phase. The question is what the integer counts.

\section{Conventions and statement}

Let $G$ be a finite graph with three edges at every vertex (a cubic graph). Multiple edges are allowed. An edge from a vertex to itself is excluded; it would make both quantities compared below vanish. Let $V$ and $E$ be the numbers of vertices and edges. Each edge has two ends, so $3V=2E$ and $V$ is even.

Draw $G$ in the plane with edges made of finitely many straight pieces. Edges may cross transversally at finitely many points. No edge passes through a vertex other than at its ends, and no three strands meet at a crossing. At vertex $v$ let $e_1(v),e_2(v),e_3(v)$ be the edges in anticlockwise order. Define
\begin{equation}
K=\sum_{c}\ \prod_{v} i\,\varepsilon_{c(e_1(v))\,c(e_2(v))\,c(e_3(v))},
\label{eq:K}
\end{equation}
where $c$ runs over all assignments of an index $1,2,3$ to each edge. This is the contraction of the tensors $i\varepsilon_{abc}$ along the edges with $\delta_{ab}$. The choice of first edge at a vertex does not matter, since $\varepsilon_{abc}=\varepsilon_{bca}$.

A colouring is an assignment $c$ for which the three edges at every vertex have different colours. Let $N$ be the number of colourings. For a colouring $c$, let $X(c)$ be the number of crossings in the drawing at which the two strands have different colours.

\paragraph{Theorem.} For every such drawing,
\begin{equation}
K=\sum_{\text{colourings }c} s(c),\qquad s(c)=(-1)^{X(c)} .
\label{eq:main}
\end{equation}
In particular, $K=N$ if the drawing has no crossings. For any drawing, inserting the factor $2\delta_{ab}-1$ at each crossing of strands with indices $a$ and $b$ changes the contraction from $K$ to $N$.

\section{Proof}

\paragraph{Lemma 1.} Two closed polygonal curves $A$ and $B$ in the plane, in general position, cross an even number of times.

\emph{Proof.} Fix a direction not parallel to any segment of $B$. For a point $p$ off $B$, let $w(p)$ be the parity of the number of times the ray from $p$ in this direction meets $B$. Move $p$ without touching $B$. The number can change only when the ray sweeps over a corner of $B$. If the two segments at the corner lie on opposite sides of the ray, one intersection is replaced by another. If they lie on the same side, two intersections appear or disappear. The parity is unchanged in both cases. When $p$ itself crosses a segment of $B$, one intersection is gained or lost and $w$ flips. Now let $p$ go once round $A$. It returns to its initial value of $w$, so the number of flips, which is the number of crossings, is even. Self-crossings of $A$ or $B$ do not affect the argument. $\square$

\paragraph{Lemma 2.} For a colouring $c$, the product of vertex factors in (\ref{eq:K}) equals $(-1)^{X(c)}$.

\emph{Proof.} Write $\varepsilon_v=+1$ if the colours $1,2,3$ occur anticlockwise at $v$, and $\varepsilon_v=-1$ if they occur clockwise. Each vertex has one edge of colour 3, so these edges group the vertices into pairs. Hence
\begin{equation}
\prod_v i\varepsilon_v=\prod_{\substack{e=uv\\ c(e)=3}}(i\varepsilon_u)(i\varepsilon_v)
=\prod_{\substack{e=uv\\ c(e)=3}}(-\varepsilon_u\varepsilon_v).
\label{eq:pairs}
\end{equation}

The edges of colours 1 and 3 form closed curves, because each vertex has one edge of each. Call these curves red. In the same way the edges of colours 2 and 3 form closed blue curves. A colour-3 edge carries both a red and a blue strand, which must be separated so that their crossings can be counted.

Take a thin strip around a colour-3 edge $e=uv$, containing both its ends, and straighten it without reflection so that $u$ is on the left and $v$ on the right. At $u$ the edge $e$ points right. Going anticlockwise from it, one meets first the upper left edge and then the lower left edge. At $v$ the edge $e$ points left, and going anticlockwise one meets first the lower right edge and then the upper right edge. Starting from colour 3, the anticlockwise order is $3,1,2$ for $\varepsilon=+1$ and $3,2,1$ for $\varepsilon=-1$.

If $\varepsilon_u=\varepsilon_v=+1$, colour 1 is at the upper left and lower right, and colour 2 is at the lower left and upper right. The red strand joins the two ends of colour 1 and the blue strand those of colour 2. They can be drawn with one crossing in the strip. If $\varepsilon_u=\varepsilon_v=-1$, the colours 1 and 2 are interchanged and there is again one crossing. If $\varepsilon_u=-\varepsilon_v$, both ends of colour 1 are on the same side, upper or lower, and both ends of colour 2 are on the other. The strands can then be drawn without crossing. With $\kappa(e)$ the number of these crossings,
\begin{equation}
-\varepsilon_u\varepsilon_v=(-1)^{\kappa(e)} .
\label{eq:kappa}
\end{equation}

Red and blue strands also cross where edges of the drawing cross. Let $r_a$ and $q_a$ be the numbers of red and blue strands on an edge of colour $a$:
\begin{equation}
(r_1,q_1)=(1,0),\qquad (r_2,q_2)=(0,1),\qquad (r_3,q_3)=(1,1).
\end{equation}
At a crossing of colours $a$ and $b$, each red strand of one edge crosses each blue strand of the other. The number of red--blue crossings there is $x_{ab}=r_aq_b+q_ar_b$, so that
\begin{align}
x_{11}&=0, & x_{22}&=0, & x_{33}&=1+1=2,\\
x_{12}&=1+0=1, & x_{13}&=1+0=1, & x_{23}&=0+1=1 .
\end{align}
This is even for equal colours and odd for different ones. An edge that crosses itself falls under equal colours.

By Lemma 1, applied to each pair of a red and a blue curve, the total number of red--blue crossings is even:
\begin{equation}
\sum_{c(e)=3}\kappa(e)+X(c)\equiv 0 \pmod 2 .
\end{equation}
Equations (\ref{eq:pairs}) and (\ref{eq:kappa}) then give $\prod_v i\varepsilon_v=(-1)^{\sum\kappa(e)}=(-1)^{X(c)}$. $\square$

\emph{Proof of the theorem.} A term of (\ref{eq:K}) vanishes if two indices at a vertex are equal. The surviving terms are the colourings, and Lemma 2 gives their values. This is (\ref{eq:main}). Without crossings $X(c)=0$, every term is $+1$ and $K=N$. The factor $2\delta_{ab}-1$ is $+1$ for equal and $-1$ for different colours, so its product over all crossings is $(-1)^{X(c)}$. Each colouring then contributes $(-1)^{2X(c)}=1$. $\square$

\paragraph{The smallest case.} Join two vertices by three edges without crossings. The anticlockwise order at one vertex is the clockwise order at the other, so
\begin{equation}
K=\sum_{abc}(i\varepsilon_{abc})(i\varepsilon_{acb})
=-\sum_{abc}\varepsilon_{abc}\varepsilon_{acb}
=+\sum_{abc}\varepsilon_{abc}^2=6 ,
\end{equation}
which is the number of ways to give three edges different colours. Without the factors $i$ the result would be $-6$. In general they supply $i^V=(-1)^{V/2}$. For larger planar graphs, listing the colourings edge by edge gives $N=6$ for the tetrahedron $K_4$, $24$ for the cube and $60$ for the dodecahedron. Each is also the value of $K$.

\paragraph{Dependence on the drawing.} Three edges have two cyclic orders, and reversing the order at one vertex changes the sign of $\varepsilon$ there, hence $K\to-K$. Two drawings of the same graph differ in (\ref{eq:K}) by such reversals alone. Therefore $|K|$ depends on the graph and not on the drawing, and
\begin{equation}
G\ \text{planar}\quad\Longrightarrow\quad |K|=N .
\label{eq:criterion}
\end{equation}
The tetrahedron with one vertex order reversed has $K=-6$. In that case all colourings have the wrong sign together, and one more reversal cures it. If colourings of both signs are present, no choice of vertex orders can make the signs equal, because a reversal changes all of them at once.

\section{Nonplanar signs: the M\"obius ladders}

Take two rails with vertices $t_0,\dots,t_{n-1}$ and $b_0,\dots,b_{n-1}$, join successive vertices along each rail, and add the rungs $t_kb_k$. Close the ladder with a twist by the edges $b_{n-1}t_0$ and $t_{n-1}b_0$. Bent into a ring, this M\"obius ladder can be drawn with one crossing, that of the two closing edges. Let $n\ge3$.

\paragraph{Proposition.} For this drawing,
\begin{align}
N&=2^n+2(-1)^n+3\,[1-(-1)^n],\label{eq:MN}\\
K&=2^n+2(-1)^n-3\,[1-(-1)^n].\label{eq:MK}
\end{align}

\emph{Proof.} Let $b_{n-1}t_0$ have colour $a$ and $t_{n-1}b_0$ colour $b$. The pair of colours (upper, lower) entering the first rung is $(a,b)$. Because of the twist, the pair leaving the last rung must be $(b,a)$.

Suppose $a=b$. The rung takes one of the two other colours, and both outgoing rail edges take the remaining one. The pair $(a,a)$ can therefore become $(a',a')$ for each $a'\ne a$, in one way. The number of closed sequences of $n$ such steps is $\operatorname{tr}M^n$, where $M$ is the $3\times3$ matrix with zeros on the diagonal and ones elsewhere. The vector $(1,1,1)$ has eigenvalue 2, and vectors whose components sum to zero have eigenvalue $-1$, twice. This gives $2^n+2(-1)^n$ colourings.

Suppose $a\neq b$. The rung must have the third colour. The upper outgoing edge then has colour $b$ and the lower one $a$, so each rung exchanges the pair. After $n$ rungs the pair is $(b,a)$ for odd $n$ and $(a,b)$ for even $n$. The closing condition is met for odd $n$ alone, by all six ordered pairs, which is $3[1-(-1)^n]$ colourings.

The sum is (\ref{eq:MN}). The single crossing is between the edges of colours $a$ and $b$. By (\ref{eq:main}), the first class has sign $+1$ and the second $-1$, which gives (\ref{eq:MK}). $\square$

For $n=3$ the graph is $K_{3,3}$, in which each of three vertices is joined to each of three others. To see this, go round the hexagon $t_0t_1t_2b_0b_1b_2$. The rungs join opposite corners, so every corner is joined to the three corners of the alternate class. Here
\begin{equation}
N=8-2+6=12,\qquad K=8-2-6=0 .
\end{equation}
Six colourings cancel six others. By (\ref{eq:criterion}), this proves that $K_{3,3}$ is not planar. The ladders with $n>3$ are not planar either. Deleting $n-3$ rungs and smoothing away the vertices left with two edges turns such a ladder into $K_{3,3}$, and a crossing-free drawing would survive these operations.

For $n=5$ the cancellation is partial:
\begin{equation}
N=32-2+6=36,\qquad K=32-2-6=24 ,
\end{equation}
with 30 positive and 6 negative colourings. For $n=4$, however, $N=K=16+2=18$. The same equality holds for every even $n$, although these graphs are nonplanar. Planarity is thus sufficient for the count and not necessary. For odd $n$ the difference $N-K$ stays at 12 while $N$ grows as $2^n$, so the relative error $(N-K)/N$ of the uncorrected count tends to zero.

\paragraph{The price of the correction.} The factor $2\delta_{ab}-1$ restores $N=12$ and $N=36$ in these two examples, but it is not rotation invariant. Regard it as an operator on two spins that multiplies $|ab\rangle$ by $2\delta_{ab}-1$. It leaves $|11\rangle$ unchanged. Rotating both spins by $45^\circ$ about the third axis turns $|11\rangle$ into $\tfrac12(|11\rangle+|12\rangle+|21\rangle+|22\rangle)$, which the operator sends to $\tfrac12(|11\rangle-|12\rangle-|21\rangle+|22\rangle)$. An invariant operator would have left it unchanged. The corrected contraction therefore gives the right number without being a network of invariant couplings.

\section{The Petersen graph}

The Petersen graph has an outer pentagon $v_0v_1v_2v_3v_4$, spokes $v_kw_k$, and inner edges $w_kw_{k+2}$, with indices modulo 5. Like the five-rung M\"obius ladder it has 10 vertices and 15 edges.

\paragraph{Proposition.} The Petersen graph is nonplanar and has $N=K=0$.

\emph{Proof.} Suppose a colouring exists. Edges of equal colour on the pentagon are not adjacent, so each colour occurs at most twice, and the five edges are divided as $2+2+1$. Rotate the graph and rename the colours so that the single edge is $v_4v_0$ with colour 3. The other four edges must then alternate, and $v_0v_1,v_1v_2,v_2v_3,v_3v_4$ can be given the colours $1,2,1,2$. The spokes at $v_1$ and $v_2$ each meet colours 1 and 2 and have colour 3. The spoke at $v_4$ meets colours 2 and 3 and has colour 1. The inner edges $w_4w_1$ and $w_4w_2$ must therefore have colours 2 and 3 in some order. Neither can have colour 3, which is already present at $w_1$ and at $w_2$. This contradiction shows $N=0$. The sum (\ref{eq:main}) then has no terms, and $K=0$.

For nonplanarity, first find the shortest cycle. A cycle without spokes is the outer or the inner pentagon, of length 5. A cycle with spokes uses at least two, say at $k$ and $l$, with at least one outer and one inner edge. Length 4 would require $l-k=\pm1$ and $l-k=\pm2$ modulo 5 at once, which is impossible. The shortest cycle thus has length 5. In a crossing-free drawing of this connected graph, Euler's formula would give $2-10+15=7$ faces. Each face boundary contains a cycle and has at least 5 edges, while each edge is counted twice in all the boundaries. This allows at most $2\cdot15/5=6$ faces. $\square$

The Petersen graph therefore does not break the equality $K=N$. What it breaks is the expectation that a cubic graph can be coloured whenever no single edge holds it together: every edge here lies on a cycle, and still there is no colouring. The value $K=0$ has different origins in the two nonplanar examples. For $K_{3,3}$ it is a cancellation between colourings, and for the Petersen graph there is nothing to cancel. Outside the planar case, $K=0$ does not decide whether a colouring exists.

\section{Evaluation by loops}

The contraction can also be found without reference to colourings. Let an edge with index $e$ join two vertices with anticlockwise orders $(e,a,b)$ and $(e,c,d)$. Since $\varepsilon_{eab}=\varepsilon_{abe}$ and $\varepsilon_{ecd}=\varepsilon_{cde}$,
\begin{align}
\sum_e(i\varepsilon_{eab})(i\varepsilon_{ecd})
&=-\sum_e\varepsilon_{abe}\varepsilon_{cde}\nonumber\\
&=-(\delta_{ac}\delta_{bd}-\delta_{ad}\delta_{bc})
=\delta_{ad}\delta_{bc}-\delta_{ac}\delta_{bd}.
\label{eq:skein}
\end{align}
The second line holds because both sides vanish for $a=b$, and for $a\ne b$ the sum over $e$ has at most one nonzero term, which requires $\{c,d\}=\{a,b\}$ and has the sign of the order. In the picture of the strip, the first term joins the lines in parallel and the second joins them crosswise.

Choose a set of edges that contains each vertex once, if there is one, and apply (\ref{eq:skein}) to each of them. The remaining edges are joined into closed loops. Each loop has one free index and contributes 3. If $S$ is the set of chosen edges replaced crosswise and $\ell(S)$ the resulting number of loops, then
\begin{equation}
K=\sum_S(-1)^{|S|}\,3^{\ell(S)} .
\end{equation}
For two vertices joined by three edges this gives $3^2-3=6$ again.

For $K_{3,3}$, with the chosen edges $t_0t_1$, $t_2b_2$ and $b_0b_1$, listing the $2^3$ states by computer and adding their signs at each loop number gives
\begin{equation}
K=-3\cdot3+4\cdot3^2-3^3=-9+36-27=0 .
\end{equation}
For the five-rung ladder, with $t_0t_1$, $t_2t_3$, $t_4b_4$, $b_0b_1$ and $b_2b_3$, the $2^5$ states give
\begin{equation}
K=8\cdot3-15\cdot3^2+8\cdot3^3-3^4=24-135+216-81=24 .
\end{equation}
For the Petersen graph, with $v_0v_1$, $v_2v_3$, $v_4w_4$, $w_0w_2$ and $w_1w_3$, the states have one or two loops, and the signs add to zero separately at each loop number. That no other loop numbers occur is a result of the listing for this choice of edges; the separate cancellation then follows from $K=0$. Let $c_1$ and $c_2$ be the sums of signs of the states with one and two loops. The signs of all states add to $\sum_S(-1)^{|S|}=(1-1)^5=0$, so $c_1+c_2=0$, while $K=3c_1+9c_2=0$. Together these give $c_1=c_2=0$.

\section{Spin-1 recoupling coefficients}

The standard $3j$ symbol of three spins 1 is real and antisymmetric in its magnetic quantum numbers, and its squares sum to 1. Its six nonzero entries are therefore $\pm1/\sqrt6$. To pass to Cartesian components, use
\begin{equation}
\mathbf e_{\pm1}=\mp\frac{1}{\sqrt2}(1,\pm i,0),\qquad \mathbf e_0=(0,0,1).
\end{equation}
By antisymmetry, the Cartesian tensor is the entry for $(1,0,-1)$ times $\varepsilon_{abc}$ and the triple product
\begin{equation}
\mathbf e_1\cdot(\mathbf e_0\times\mathbf e_{-1})
=\frac{1}{\sqrt2}(-1,-i,0)\cdot\frac{1}{\sqrt2}(i,1,0)=\frac{-i-i}{2}=-i .
\end{equation}
The $3j$ symbol thus becomes $\pm i\varepsilon_{abc}/\sqrt6$: the factor $i$ in (\ref{eq:K}) is already contained in it.

Two $3j$ symbols are joined invariantly by pairing $m$ with $-m$ and the sign $(-1)^{1-m}$. Because $\mathbf e_{-m}^*=(-1)^m\mathbf e_m$, this joining is
\begin{equation}
\sum_m(-1)^{1-m}e^*_{m,a}e^*_{-m,b}=-\sum_m e^*_{m,a}e_{m,b}=-\delta_{ab}
\end{equation}
in Cartesian components. A closed network of $V$ such symbols therefore has modulus $|K|/6^{V/2}$, which is $N/6^{V/2}$ if the graph is planar.

The $6j$ symbol is the network on the tetrahedron. With all spins equal to 1 its modulus is $6/6^2=1/6$. The $9j$ symbol is the network on $K_{3,3}$, with three $3j$ symbols for its rows and three for its columns, and its modulus is $0/6^3=0$. Its symmetry gives the same answer. Exchanging two rows exchanges two entries in each of the three column symbols, which yields $(-1)^3=-1$. With all entries equal the exchange changes nothing, so the symbol equals its own negative. The twelve colourings of $K_{3,3}$ are thus invisible to the spin network. Antisymmetry of the coupling is not enough for this, since the tetrahedron has the same coupling and a nonzero value. What makes the value vanish is that exchanging two rows maps $K_{3,3}$ to itself while reversing the order at an odd number of vertices.
